# Floating solute during layer growth: reaching a target inventory

## Problem

A crystal grows layer by layer from a flux in which a fraction $x_0$ of the atoms are solute and the rest are host. The starting crystal is pure host. Solute prefers the surface: each time a new layer is deposited, a solute atom near the surface moves to, or stays in, the new top layer with probability $R$, and is buried with probability $1-R$. Solute that escapes burial is said to float.

The floating inventory $N_n$ is the amount of solute in the top layer after $n$ layers have been deposited and the exchange belonging to layer $n$ has finished. It is measured in monolayers (ML), where 1 ML means one atom per site of a single layer. Initially $N_0=0$.

Take $R=0.80$.

(a) For $x_0=0.25$, after how many deposited layers does the inventory first reach or pass $T=0.80$ ML?

(b) For which flux compositions does it never do so?

The model assumes the following.

- $R$ is the same for newly arrived and older floating solute, and does not depend on how much solute is present.
- Exchange acts between the new top layer and the layer directly beneath it, once per deposited layer. Deeper layers are frozen.
- No solute desorbs, and the surface does not break up into islands.

## First estimate by scaling

Each deposited layer brings $x_0$ of solute, of which $Rx_0=0.80\times0.25=0.20$ ML survives its first exchange. If nothing were buried later, the inventory would grow by this amount per layer and reach the target after

$$
\frac{T}{Rx_0}=\frac{0.80}{0.20}=4\ \text{layers}.
$$

Later burial can only reduce the inventory, so four layers is a lower bound.

The losses set a second scale. A fraction $1-R=0.20$ of the floating solute is buried per layer, so the surface remembers roughly the last $1/(1-R)=5$ layers. Gain and loss balance when $Rx_0=(1-R)N$, which gives a plateau

$$
N_\infty=\frac{Rx_0}{1-R}=\frac{0.20}{0.20}=1.0\ \text{ML}.
$$

The target is 80% of the plateau, so losses matter well before it is reached. To include them, treat the layer number $n$ as continuous:

$$
\frac{dN}{dn}=Rx_0-(1-R)N=(1-R)(N_\infty-N).
$$

The gap $N_\infty-N$ then decays exponentially from its initial value $N_\infty$, so that $N=N_\infty\left[1-e^{-(1-R)n}\right]$. Setting $N=0.80\,N_\infty$ requires $e^{-(1-R)n}=0.20$, or

$$
n\approx\frac{\ln5}{1-R}=5\times1.609\approx8.0 .
$$

The estimate for (a) is therefore about eight layers. It cannot settle the integer: the unrounded value is 8.05, which taken literally would make the ninth layer the first to qualify. For (b), the plateau must exceed the target, which suggests a limiting composition $T(1-R)/R=0.20$. Whether growth in discrete steps keeps this limit, and what happens at the limit itself, needs the exact solution.

## Exact solution

### The balance for one layer

Just before the exchange of layer $n$, the new top layer contains $x_0$ of solute and the layer beneath it contains the old floating inventory $N_{n-1}$. Together they hold $N_{n-1}+x_0$. A fraction $R$ of this ends in the top layer and the remainder is buried:

$$
N_n=R(N_{n-1}+x_0),\qquad x_n=(1-R)(N_{n-1}+x_0). \tag{1}
$$

Here $x_n$ is the composition of the layer frozen in by step $n$. For $n=1$ this is the original surface layer of the host crystal, which takes up a little solute.

The host atoms must fit as well. Two full layers contain 2 ML of atoms, so before exchange the pair holds $2-(N_{n-1}+x_0)$ of host. After exchange, full layers need $1-N_n$ of host on top and $1-x_n$ below. Their sum is $2-(N_n+x_n)$, and the two parts of (1) add to $N_n+x_n=N_{n-1}+x_0$, so supply and need agree. Neither layer may hold more than 1 ML of solute, which requires $N_n\le1$ and $x_n\le1$. Both hold for the values used here, as the solution below shows.

### Summing over the age of the solute

Solute deposited in layer $n$ has passed one exchange and contributes $Rx_0$. Solute from layer $n-1$ has passed two and contributes $R^2x_0$, and so on back to the first layer, which has passed $n$. Repeated use of (1) from $N_0=0$ gives the same series:

$$
N_n=x_0S_n,\qquad S_n=R+R^2+\dots+R^n .
$$

Multiplying by $R$ shifts every term by one power, $RS_n=R^2+\dots+R^{n+1}$. Subtraction leaves the first term of one series and the last of the other:

$$
(1-R)S_n=R-R^{n+1}=R(1-R^n).
$$

Hence, for $0<R<1$,

$$
N_n=\frac{x_0R}{1-R}\,(1-R^n). \tag{2}
$$

From (1), $x_n=\frac{1-R}{R}N_n$, so the buried composition is

$$
x_n=x_0(1-R^n). \tag{3}
$$

All deposited solute must be either buried or floating. Summing (3), and using $\sum_{j=1}^nR^j=S_n$,

$$
\sum_{j=1}^n x_j=x_0(n-S_n)=nx_0-N_n ,
$$

as required. The floating inventory is thus the solute missing from the buried layers. Growth with a constant flux produces a gradual lower interface because the surface has to be stocked first.

Two limits show what (2) contains. As $R\to0$, the inventory vanishes and each layer is buried at the flux composition. This is not growth without segregation: $R=0$ sends every solute atom into the lower layer, whereas an exchange with no preference has $R=1/2$. As $R\to1$ at fixed $n$, $S_n\to n$ and $N_n\to nx_0$: nothing is buried and the solute accumulates. This second limit can be used only while $nx_0\le1$, since the top layer has no room for more.

### When the target is reached

The increment follows from the series, which gains one term per layer:

$$
N_n-N_{n-1}=x_0R^n>0 .
$$

The inventory rises at every step. Because $R^n$ is positive for every finite $n$, it stays below its limit $N_\infty=x_0R/(1-R)$.

Now impose $N_n\ge T$ in (2). Dividing by the positive factor $x_0R/(1-R)$ gives

$$
1-R^n\ge\frac{x_c}{x_0},\qquad x_c=\frac{T(1-R)}{R},
$$

and therefore

$$
R^n\le1-\frac{x_c}{x_0}. \tag{4}
$$

If $x_0\le x_c$, the right side is zero or negative while the left side is positive, and no finite $n$ satisfies the condition. If $x_0>x_c$, the right side lies between 0 and 1. Taking logarithms gives $n\ln R\le\ln(1-x_c/x_0)$. Division by $\ln R$, which is negative, reverses the inequality, and the first layer to qualify is the smallest integer that satisfies it:

$$
n^*=\left\lceil\frac{\ln(1-x_c/x_0)}{\ln R}\right\rceil . \tag{5}
$$

Equation (5) describes real full layers only if the inventory at the crossing does not exceed 1 ML. Since $N_{n^*-1}<T$, equation (1) guarantees this when $R(T+x_0)\le1$, which for $R=T=0.80$ means $x_0\le0.45$.

A direct layer-by-layer count using (1) agrees with (5), including the cases in which the target is never reached, for all 60 combinations of $R=0.6,0.7,0.8,0.9$ with $x_0=0.05,0.10,\dots,0.75$ at $T=0.80$ ML. This tests the algebra; at the larger values of $R$ and $x_0$ the inventory would outgrow a single layer.

### Answer to (a)

With the given values, $x_c=0.80\times0.20/0.80=0.20$ and $1-x_c/x_0=1-0.20/0.25=0.20$. Then

$$
\frac{\ln0.20}{\ln0.80}=\frac{-1.609}{-0.2231}=7.21,\qquad n^*=8 .
$$

The prefactor in (2) is 1.0 ML, so $N_n=1-0.80^n$ in monolayers, and the layers on either side of the crossing are

$$
N_7=1-0.2097=0.790,\qquad N_8=1-0.1678=0.832 .
$$

**The inventory first passes 0.80 ML at the eighth deposited layer.** By then $8\times0.25=2.0$ ML of solute has arrived, of which 0.83 ML floats and 1.17 ML is buried. The layer just buried has composition 0.208, still below that of the flux.

The same balance can be run with a random draw for each atom. On a surface of 400 000 sites, with each arrival and each burial drawn at random, the inventory was 0.788 ML after seven layers and 0.829 ML after eight. The second value lies 0.003 ML below (2), about twice the standard deviation of 0.0013 ML expected for this number of sites. The random values in the numerical output all lie slightly below the formula. Successive values are not independent: by (1), a fraction $R$ of any chance deficit is passed on to the next layer. The draw counts atoms without placing them on particular sites. It therefore tests the averages in (1), not whether swaps between neighbouring atoms could keep $R$ constant as the surface fills.

### Answer to (b)

**The inventory never reaches 0.80 ML for any flux composition up to and including 0.20.** At $x_0=0.19$ the plateau is $0.19\times4=0.76$ ML. At $x_0=0.20$ the plateau equals the target, but $N_n=0.80(1-0.80^n)$ falls short at every finite $n$; after 40 layers it is 0.79989 ML.

Just above the limit the target is reached, but late. Equation (5) without the rounding up can be written

$$
n=\frac{1}{\ln(1/R)}\ln\frac{x_0}{x_0-x_c},
$$

which diverges logarithmically as $x_0\to x_c$ from above. For $x_0=0.201$ it gives $\ln(201)/0.2231=23.8$, so the first layer is the 24th.

## Comparison of the estimate with the solution

The lower bound of four layers is correct but weak: the inventory after four layers is only 0.59 ML, because part of the earlier solute has already been buried.

The continuous estimate has the right plateau, and hence the right limiting composition, because a steady state does not depend on whether the approach to it is smooth or stepwise. Its rate of approach is slightly wrong. In one layer the true gap to the plateau shrinks by the factor $R=0.80$, whereas the continuous equation shrinks it by $e^{-0.20}=0.819$. The ratio of the two crossing positions is

$$
\frac{n_{\rm cont}}{n_{\rm exact}}=\frac{\ln(1/R)}{1-R}=\frac{0.2231}{0.20}=1.12 ,
$$

which accounts for 8.05 against 7.21. With $\epsilon=1-R$, the expansion $\ln(1/R)=\epsilon+\epsilon^2/2+\dots$ shows that the relative error is about $\epsilon/2$ for small $\epsilon$. The estimate is therefore good when solute floats through many layers, and poor when most of it is buried at once.

## What the answer depends on

### The moment of counting

If the solute is counted after deposition but before exchange, the amount is $N_{n-1}+x_0$, spread over two layers. It is $0.488+0.25=0.738$ ML for the fourth layer and $0.590+0.25=0.840$ ML for the fifth, so the target is passed at layer five. The limiting composition changes too. The plateau is now $x_0/(1-R)$, and the target requires $x_0>T(1-R)=0.16$.

### Solute floating as an extra layer

Suppose instead that the floating solute, of amount $A$, lies on top of completed crystal layers rather than sharing the top layer with host atoms. To complete one crystal layer, a dose $d$ must supply 1 ML of buried atoms. All its host atoms are buried, together with a fraction $1-R$ of the available solute:

$$
(1-x_0)d+(1-R)(A+x_0d)=1
\quad\Rightarrow\quad
d=\frac{1-(1-R)A}{1-Rx_0}.
$$

For the given values $d=(1-0.20A)/0.80=1.25-0.25A$. The new inventory is

$$
R(A+x_0d)=0.80\,(A+0.3125-0.0625A)=0.75A+0.25 .
$$

Starting from zero, this gives $A_m=1-0.75^m$ after $m$ crystal layers: 0.763 ML for $m=5$ and 0.822 ML for $m=6$. The target is passed with the sixth crystal layer, when $6+0.82=6.82$ ML has been deposited. In the steady state $A$ is constant, so each crystal layer consumes a dose $d=1$, and the balance $A=R(A+x_0)$ returns the old plateau. The limiting composition of 0.20 therefore survives this change of picture, while the number eight does not.

### Saturation of the exchange

A serious assumption is that $R$ stays constant as the top layer fills with solute. At $N=0.83$ ML few host atoms remain there. An exchange that reaches equilibrium between two layers of fixed site number, with no interaction between solute atoms, obeys the mass-action law

$$
\frac{t\,(1-b)}{b\,(1-t)}=K ,
$$

where $t$ and $b$ are the solute fractions of the top and buried layers. For dilute solute this reduces to $t/b=K$. The constant-$R$ model has $t/b=R/(1-R)$, so the two agree in the dilute limit if $K=0.80/0.20=4$.

In the steady state each buried layer must carry away what the flux brings, so $b=x_0$. Then

$$
\frac{t}{1-t}=K\frac{x_0}{1-x_0}=4\times\frac{0.25}{0.75}=\frac43,
\qquad t=\frac47=0.571 .
$$

By the mass-action law $t$ and $b$ rise together, so $t$ increases with the total solute in the pair. A surface that starts empty therefore approaches this steady value from below. The inventory is 0.562 ML after eight layers, and 0.80 ML is never reached at $x_0=0.25$. Reaching it would need $t/(1-t)>4$, hence $x_0/(1-x_0)>1$, or $x_0>0.50$. The answers to (a) and (b) thus both rest on a segregation probability that remains at 0.80 up to high coverage.

## Comparison with indium on GaAs

The numbers lie in the rough regime of indium segregation when InGaAs is grown on GaAs(001) by molecular-beam epitaxy near 500 °C, at about one layer per second. Here the model's sites are the group-III sites only: $x_0$ is the indium fraction of the combined indium and gallium flux, and arsenic is not counted. With a rough layer height of 0.2825 nm, eight layers are 2.26 nm thick, comparable to a thin quantum well. By (3), the shortfall of indium at the lower interface decays as $R^n$, over a length $0.2825/0.2231=1.27$ nm. A well this thin does not reach its nominal composition within the model. Constant $R$ is open to doubt: with the saturating law above and $K=4$, the inventory after eight layers falls from 0.83 to 0.56 ML. That value of $K$ takes 0.80 as the segregation probability of dilute solute. If 0.80 instead described a surface already rich in indium, $K$ would be larger and the inventory after eight layers higher than 0.56 ML; at $x_0=0.25$ the steady inventory $t$, given by $t/(1-t)=K/3$, exceeds 0.80 ML once $K>12$.

Even with constant $R$, the integer is delicate. At fixed $x_0=0.25$ it remains eight only for $R$ between about 0.791 and 0.803; at fixed $R=0.80$, only for $x_0$ between about 0.240 and 0.253. Values known merely to round to 0.80 and 0.25 do not guarantee it. Other neglected effects can be sized in the same way.

- **Temperature.** If $K=4$ reflects equilibrium at 773 K, and any change of vibrational entropy on exchange is ignored, the exchange energy is $k_BT_g\ln4=0.092$ eV, with $T_g$ the growth temperature. At fixed energy, the segregation probability of dilute solute becomes $R=0.794$ for growth 20 K hotter and $R=0.806$ for growth 20 K colder. If these values held at every coverage, the target would be passed at layers eight and seven. Under the saturating equilibrium law above they do not hold, and 0.80 ML is not reached at any of the three temperatures. If exchange is instead limited by its rate, cooling makes older floating solute less likely to rise into the new layer, but new arrivals more likely to stay there. A single $R$ then no longer describes both, and this estimate does not apply.
- **Desorption.** If a fraction $f$ of all floating solute, new arrivals included, is lost in each layer before the inventory is counted, $R$ is replaced by $R(1-f)$ in the recursion for $N_n$. The crossing moves to layer nine once $f$ exceeds 1.2%. For one second per layer and an assumed attempt rate of $10^{13}$ per second, this corresponds to a desorption barrier below about 2.3 eV.
- **Strain.** With a rough misfit of 0.07 for pure solute material and a Poisson ratio of 0.31, a film of composition 0.25 held to the host's in-plane spacing has layers taller than those of the host by $0.25\times0.07\times1.31/0.69=3.3\%$ of the host's layer height. At fixed $R$ this alters the thickness in nanometres, not the layer count. Strain energy can also change $R$ itself, an effect that is not sized here and need not be small.

Islanding is not sized here. If strain roughens the surface, there is no longer a single top layer, and (1) ceases to apply.

## Table of computed values

```
segregation probability R = 0.80
flux composition x0 = 0.25
target inventory = 0.80 ML
layer | floating (ML) | random atoms (ML) | buried fraction
 1 | 0.2000 | 0.1993 | 0.0500
 2 | 0.3600 | 0.3590 | 0.0900
 3 | 0.4880 | 0.4866 | 0.1220
 4 | 0.5904 | 0.5891 | 0.1476
 5 | 0.6723 | 0.6707 | 0.1681
 6 | 0.7379 | 0.7360 | 0.1845
 7 | 0.7903 | 0.7876 | 0.1976
 8 | 0.8322 | 0.8293 | 0.2081
 9 | 0.8658 | 0.8637 | 0.2164
10 | 0.8926 | 0.8909 | 0.2232
sites in random-atom run = 400000
steady inventory = 1.000 ML
critical flux composition = 0.200
real-valued crossing = 7.213 layers
first layer at target = 8
steady inventory at x0=0.19: 0.760 ML
inventory at x0=0.20, layer 40: 0.799894 ML
first layer at x0=0.201: 24
grid cases tested for first-layer formula = 60
first layer if counted before exchange = 5
adlayer model: crystal layers at target = 6
adlayer model: deposit at target = 6.82 ML
saturating model: exchange constant K = 4.00
saturating model: inventory at layer 8 = 0.562 ML
saturating model: steady inventory = 0.571 ML
saturating model: critical flux = 0.500
R window for eight layers = 0.7907 to 0.8031
x0 window for eight layers = 0.2403 to 0.2531
growth temperature (rough) = 500 C = 773 K
layer height (rough) = 0.2825 nm
film thickness at target = 2.26 nm
segregation length = 1.27 nm
exchange energy for K = 0.092 eV
20 K hotter: R = 0.7943, first layer = 8
20 K colder: R = 0.8058, first layer = 7
desorption loss that delays crossing = 1.17 % per layer
time per layer = 1.0 s, attempts = 1e+13 1/s
desorption barrier at that loss = 2.29 eV
rough full misfit = 0.07, Poisson ratio = 0.31
strain change of layer height at x0 = 3.3 %
```
